# Why gallium 3d matters more in GaN than in GaAs

**Q.** My PAW data set for gallium exists in two versions, with 3d in the core and with 3d as valence. I am told to use the second for GaN, but that I may use the first for GaAs. It is the same gallium atom, so what does freezing 3d remove?

**A.** Freezing keeps the atomic 3d orbital \(|d\rangle\) fixed and full, and keeps the valence states orthogonal to it. To see what is lost, take one anion orbital \(|a\rangle\), with real matrix elements

\[
\langle d|\hat H|d\rangle=\varepsilon_d,\quad \langle a|\hat H|a\rangle=\varepsilon_a,\quad \langle d|\hat H|a\rangle=H,\quad \langle d|a\rangle=S .
\]

Subtract from \(|a\rangle\) its part along \(|d\rangle\). The remainder has squared norm \(1-2S^2+S^2=1-S^2\), so the frozen-core valence state is

\[
|a'\rangle=\frac{|a\rangle-S|d\rangle}{\sqrt{1-S^2}},\qquad
\varepsilon_{a'}=\langle a'|\hat H|a'\rangle=\frac{\varepsilon_a-2SH+S^2\varepsilon_d}{1-S^2}.
\]

The Hamiltonian still connects it to the d orbital:

\[
W=\langle d|\hat H|a'\rangle=\frac{H-\varepsilon_dS}{\sqrt{1-S^2}} .
\]

A frozen core keeps \(\varepsilon_{a'}\), including the effect of orthogonality, but has no d amplitude that could respond to \(W\).

**Q.** What happens when that response is allowed?

**A.** In the orthonormal basis \(\{|d\rangle,|a'\rangle\}\) the levels obey \((\varepsilon_d-E)(\varepsilon_{a'}-E)-W^2=0\). With \(D=\varepsilon_{a'}-\varepsilon_d>0\) and \(R=\sqrt{D^2/4+W^2}\), the roots are

\[
E_\pm=\tfrac12(\varepsilon_{a'}+\varepsilon_d)\pm R .
\]

The upper, anion-like level therefore rises by

\[
\Delta=E_+-\varepsilon_{a'}=R-\tfrac{D}{2}.
\]

The first row of the eigenvalue equation, \(\varepsilon_dc_d+Wc_{a'}=E_+c_d\), gives \(c_d:c_{a'}=W:(E_+-\varepsilon_d)=W:(R+D/2)\). Since \(W^2=(R-D/2)(R+D/2)\), the d weight of this state is

\[
w=\frac{W^2}{W^2+(R+D/2)^2}=\frac{R-D/2}{2R}
=\frac12\left[1-\frac{D}{\sqrt{D^2+4W^2}}\right].
\]

For \(|W|\ll D\), expanding the root gives \(\Delta\approx W^2/D\) and \(w\approx W^2/D^2\). At resonance, \(D\to0\), the shift becomes \(|W|\) and the weight one half, however small a nonzero \(W\) is. Since \(w=\Delta/(2R)\) and \(R\) grows with \(D\) for \(D>0\), the weight falls with detuning relatively faster than the shift, as \(1/D^2\) against \(1/D\) far from resonance; at resonance itself the two relative rates are equal.

**Q.** Nitrogen 2s lies close to gallium 3d. Is that resonance what pushes up the valence-band top?

**A.** In the zincblende structure, no: symmetry forbids it. Ordinary GaN is wurtzite, whose lower symmetry relaxes this rule; that case is not treated here. Take zincblende for both compounds, with gallium at the origin and anions along

\[
\mathbf n=\tfrac1{\sqrt3}(1,1,1),\ \tfrac1{\sqrt3}(1,-1,-1),\ \tfrac1{\sqrt3}(-1,1,-1),\ \tfrac1{\sqrt3}(-1,-1,1).
\]

Let \(K\) stand for a two-centre element of either \(\hat H\) or the overlap, with both orbitals referred to the axis from gallium to anion. Split the unit position vector at gallium as \(\hat{\mathbf r}=c\,\mathbf n+\mathbf t\), with \(\mathbf t\perp\mathbf n\). Then

\[
\hat r_y\hat r_z=c^2n_yn_z+c(n_yt_z+n_zt_y)+t_yt_z .
\]

Averaged around the bond, \(t_yt_z\) becomes \(-\tfrac12(1-c^2)n_yn_z\). The axial part is therefore \(n_yn_z(3c^2-1)/2\). With normalized angular functions, this is \(\sqrt3\,n_yn_z\) times the axial d orbital. An anion s orbital sees this part alone, so

\[
\langle d_{yz}|s\rangle\text{-type element}=\sqrt3\,n_yn_zK_{s\sigma}.
\]

At Γ all four bonds have equal phase, and \(n_yn_z=\tfrac13,\tfrac13,-\tfrac13,-\tfrac13\) adds to zero. The other d orbitals give zero in the same way.

Anion p does couple. Its axial component is \(n_x\) for \(p_x\), giving \(\sqrt3\,n_xn_yn_zK_\sigma\). The π part is the scalar product of \((0,n_z,n_y)\) with the perpendicular part of the x direction, \(\hat{\mathbf x}-n_x\mathbf n\), which is \(-2n_xn_yn_z\). Every bond has \(n_xn_yn_z=1/(3\sqrt3)\), hence

\[
K_{pd}(\Gamma)=\frac{4}{3\sqrt3}\left(\sqrt3K_\sigma-2K_\pi\right)
=\frac43\left(K_\sigma-\frac{2K_\pi}{\sqrt3}\right).
\]

The pairs \(d_{zx},p_y\) and \(d_{xy},p_z\) are equivalent. The band top is pushed by p-d repulsion.

**Q.** Where does the 2s resonance act, then?

**A.** Away from Γ. At X, \(\mathbf k=(2\pi/a)(1,0,0)\), where \(a\) here is the lattice constant. The x coordinates of the neighbours are \(\pm a/4\), so the Bloch phases are \(e^{\pm i\pi/2}=\pm i\), with the sign of \(n_x\). These signs match those of \(n_yn_z\), and the cancellation becomes addition:

\[
K_{sd}(X)=\sqrt3\cdot\tfrac13\cdot4i\,K_{s\sigma}=\frac{4i}{\sqrt3}K_{s\sigma}.
\]

The factor \(i\) can be absorbed into the phase of the anion orbital. The p elements with \(d_{yz}\) now cancel, leaving a two-level s-d problem within this nearest-neighbour model.

**Q.** Can you put numbers on this without fitting them to the answer?

**A.** I solved spherical, spin-unpolarized, non-relativistic LDA atoms on a radial spectral grid. The crystal elements use \(\hat H=-\tfrac12\nabla^2+V\), where \(V\) comes from the superposed densities of the two atoms. Since \((-\tfrac12\nabla^2+V_B)\phi_B=\varepsilon_B\phi_B\) for anion \(B\), adding and subtracting \(V_B\) gives

\[
\langle\phi_A|\hat H|\phi_B\rangle=\varepsilon_B\langle\phi_A|\phi_B\rangle+\langle\phi_A|V-V_B|\phi_B\rangle ,
\]

evaluated by quadrature in spheroidal coordinates. On-site energies are the free-atom levels. The bond lengths are round inputs, 1.95 angstrom for GaN and 2.45 angstrom for GaAs.

The levels are −20.03 eV for Ga 3d, −18.40 and −7.25 eV for N 2s and 2p, and −14.25 and −5.37 eV for As 4s and 4p. Anion s thus lies 1.63 eV above 3d for nitrogen and 5.78 eV above it for arsenic.

For GaN the p-d integrals are \(H_\sigma=2.000\) eV and \(H_\pi=-1.092\) eV, with overlaps \(S_\sigma=-0.0574\) and \(S_\pi=0.0389\). The Γ sums are

\[
H=\tfrac43(2.000+1.261)=4.35\ \text{eV},\qquad
S=\tfrac43(-0.0574-0.0449)=-0.136 .
\]

Reversing the sign of one orbital reverses \(H\), \(S\) and \(W\) together and leaves the levels unchanged. From the unrounded values,

\[
W=\frac{4.348-(-20.03)(-0.1365)}{\sqrt{1-0.1365^2}}=1.63\ \text{eV},\qquad D=13.48\ \text{eV},
\]

\[
\Delta=\sqrt{6.74^2+1.63^2}-6.74=0.19\ \text{eV}.
\]

For GaAs, \(W=0.75\) eV and \(D=14.95\) eV give \(\Delta=0.04\) eV.

Orthogonality alone raises the N 2p level from −7.25 to −6.56 eV. That rise, larger than \(\Delta\), is retained by the frozen core.

**Q.** Does the 0.19 eV appear in the band gap?

**A.** The model contains no conduction-minimum state, since Ga 4s is omitted, so it does not compute the gap. At fixed potential, however, symmetry gives the answer yes. The zincblende conduction minimum at Γ is s-like and fully symmetric, and no d combination at Γ has that symmetry. The band top rises while this state stays put, so freezing 3d makes the gap too large by \(\Delta\). Self-consistent charge rearrangement could alter the amount.

**Q.** And the s-d mixing at X?

**A.** For GaN, \(W=1.98\) eV is almost as large as \(D=2.14\) eV:

\[
w=\frac12\left[1-\frac{2.14}{\sqrt{2.14^2+4(1.98)^2}}\right]=0.26 .
\]

The "N 2s" state is about one quarter Ga 3d, and unfreezing moves it from −17.90 to −16.71 eV. The upward direction follows from the free-atom order, with N 2s above Ga 3d. In general the direction is set by the sign of \(D\), which compares the levels after orthogonalization. If the crystal makes \(D\) negative, the N 2s-like state is pushed down instead, but the mixing stays strong as long as the two levels are close. For GaAs, \(W=0.84\) eV and \(D=5.94\) eV give 2 percent d weight and a shift of about 0.1 eV.

**Q.** You changed both the anion and the bond length. Which one matters?

**A.** Exchanging the bond lengths separates them. Here \(|W|\) and \(\Delta\) refer to p-d at Γ, and \(w\) to s-d at X.

| Anion, bond (angstrom) | \(\lvert W\rvert\) (eV) | \(\Delta\) (eV) | \(w\) |
|---|---:|---:|---:|
| N, 1.95 | 1.63 | 0.19 | 26% |
| N, 2.45 | 0.45 | 0.02 | 9% |
| As, 1.95 | 2.17 | 0.29 | 10% |
| As, 2.45 | 0.75 | 0.04 | 2% |

Shortening the bond raises the band-top shift about twelvefold for nitrogen and eightfold for arsenic in this model. The greater p-d repulsion in GaN therefore comes mainly from its short bond. At equal distance this model even gives arsenic the larger shift, but that order rests on free-atom on-site levels and need not survive in the crystal.

With free-atom on-site levels, both causes strengthen the s-d mixing: starting from GaAs, either shortening the bond or substituting nitrogen raises \(w\) about fivefold, and together they raise it about fourteenfold. These factors belong to the model only. For nitrogen \(D\) is small, and a crystal shift of N 2s that depends on bond length can change its size and sign, so a shorter Ga-N bond need not give the larger \(w\). In a separate test, keeping the GaN coupling but inserting the GaAs detuning lowers \(w\) from 26 to 8 percent.

**Q.** Both 3d and the anion states are full. Does their repulsion change the total energy?

**A.** Not by itself, in a fixed mean-field potential. The two roots satisfy

\[
E_++E_-=\varepsilon_{a'}+\varepsilon_d ,
\]

so one filled level rises by as much as the other falls. The filled states also span the same two-dimensional space as before, so their summed density is unchanged. Band positions and orbital character change, but the energy sum does not.

An energy change requires an empty state. Add Ga 4p at Γ and first diagonalize the space orthogonal to \(|d\rangle\). This gives a filled state \(v\) and an empty state \(c\), with no coupling between them. Restoring d preserves the sum of all three levels, so the filled sum falls by exactly the rise of the empty level. To second order,

\[
\delta E=\frac{|W_{dc}|^2}{\varepsilon_c-\varepsilon_d}.
\]

There is no second-order term from \(v\), because \(W_{vc}=0\). Diagonalization gives a lowering of 0.033 eV in GaN and 0.0045 eV in GaAs, per spin and per p-d pair. With three pairs and two spins, that is about 0.20 and 0.03 eV per formula unit at Γ. Take these numbers as an illustration of the mechanism, not as estimates for the crystals. The tetrahedral field also couples Ga 3d to Ga 4p on the same atom. That term and the three-centre terms are omitted here; they add directly to \(W_{dc}\) and can cancel most of it, so these numbers establish neither the size of the lowering nor its ratio between GaN and GaAs. Nor are they Brillouin-zone averages, so they do not predict a cohesive energy or a lattice constant. Including Ga 4p changes the GaN band-top shift slightly, from 0.19 to 0.18 eV.

**Q.** LDA places 3d too high. Could the whole contrast be an artefact of that?

**A.** Lower the d level by adding \(-\delta|d\rangle\langle d|\) to \(\hat H\). Because \(\langle d|a'\rangle=0\), neither \(\varepsilon_{a'}\) nor \(W\) changes, and \(D\) becomes \(D+\delta\). For \(\delta=3\) eV, GaN has \(\Delta=0.16\) eV and \(w=10\) percent, against 0.03 eV and 1 percent in GaAs. With the free-atom order of the levels, the resonance weakens considerably, but the contrast remains. If the crystal places N 2s below Ga 3d, lowering 3d first brings the two closer and can strengthen their mixing.

The model still omits charge transfer, crystal-field shifts, three-centre terms, anion-anion coupling, spin-orbit coupling, Ga 4s and, apart from the three-level test at Γ, Ga 4p. Charge transfer and crystal-field shifts can move N 2s relative to Ga 3d and even reverse their order, so the 26 percent should be read as strong mixing, not as a prediction for the real band.

**Q.** So how strictly should I take "must be valence"?

**A.** It depends on the quantity and the accuracy you need. For GaN, a frozen 3d shell misses a few tenths of an electronvolt at the band top (0.19 eV in this model, more if the crystal brings N 2p closer to Ga 3d) and about 1 eV in the N 2s region at X, in a direction that depends on the order of the two levels in the crystal. If you need the gap or the lower valence bands, treat 3d as valence.

For GaAs the corresponding errors are about 0.04 and 0.1 eV. A frozen 3d shell may then be acceptable for modest accuracy, but the same couplings are present, and a calculation aiming at hundredths of an electronvolt should include them.
